\section*{Fermi-Level Oscillations in a Free-Electron Film}

\subsection*{Statement}

A film of thickness \(d\) carries a uniform positive background (jellium) of density \(n\), in units of the elementary charge. Its electrons are non-interacting, have mass \(m\) and spin 1/2, and are at zero temperature. They move freely in the film plane, whose area is taken to infinity. Across the film they are confined between hard walls a distance \(D=d+2b\) apart, so that each wall lies a distance \(b\ge 0\) outside the adjacent jellium edge. Energies are counted from the bottom of the well, and \(d\) is treated as continuous. The film is neutral as a whole: the number of electrons per area is \(nd\).

The subband edges are \(E_j=j^2E_1\), with \(E_1=\pi^2\hbar^2/(2mD^2)\) and \(j=1,2,\dots\). With \(N\) occupied subbands the Fermi energy is
\begin{equation}
E_F=\frac{\pi\hbar^2 nd}{mN}+\frac{E_1(N+1)(2N+1)}{6}.
\label{main}
\end{equation}
The bulk quantities for the same density are
\begin{equation}
k_F=(3\pi^2n)^{1/3},\qquad \lambda_F=\frac{2\pi}{k_F},\qquad E_\infty=\frac{\hbar^2k_F^2}{2m}.
\label{bulk}
\end{equation}
The following statements are proved below.

\begin{enumerate}
\item Each time a subband starts to fill, \(E_F(d)\) has a kink and the density of states at the Fermi level rises by \(m/(\pi\hbar^2)\) per area. The spacing of these onsets in \(d\) tends to \(\lambda_F/2\) as the film gets thicker.
\item With the walls at the jellium edges (\(b=0\)), \(E_F\) lies above \(E_\infty\) at every thickness, and the excess falls off as \(1/d\).
\item Neutrality of each surface requires
\begin{equation}
b=\frac{3\pi}{8k_F}.
\label{wall}
\end{equation}
The \(1/d\) term then vanishes, and \(E_F\) oscillates about \(E_\infty\) with an amplitude that falls off as \(1/d^2\).
\end{enumerate}

Two dimensionless lengths shorten the proofs:
\begin{equation}
x=\frac{k_FD}{\pi},\qquad s=\frac{2k_Fb}{\pi},\qquad \frac{k_Fd}{\pi}=x-s.
\label{scaled}
\end{equation}
Walls at the jellium edges have \(s=0\), and the walls of (\ref{wall}) have \(s=3/4\). Raising \(x\) by 1 at fixed \(b\) makes the film thicker by \(\lambda_F/2\).

\subsection*{Problem 1: the Fermi energy at given \(N\)}

Prove (\ref{main}), and show that in scaled form it reads
\begin{equation}
\frac{E_F}{E_\infty}=\frac{2(x-s)}{3N}+\frac{(N+1)(2N+1)}{6x^2}.
\label{arc}
\end{equation}

\textbf{Solution.} The hard walls admit standing waves with wave numbers \(\pi j/D\), which gives the edges \(E_j\). In the plane, each subband has the density of states of a two-dimensional free-electron gas. With both spins this is \(m/(\pi\hbar^2)\) per area, independent of energy above the edge. A subband with \(E_j<E_F\) therefore holds \(m(E_F-E_j)/(\pi\hbar^2)\) electrons per area. Neutrality of the film requires
\begin{equation}
nd=\frac{m}{\pi\hbar^2}\sum_{j=1}^{N}(E_F-j^2E_1)
=\frac{m}{\pi\hbar^2}\left[NE_F-E_1\frac{N(N+1)(2N+1)}{6}\right].
\label{count}
\end{equation}
Solving for \(E_F\) gives (\ref{main}).

Now divide by \(E_\infty\). In the first term insert \(n=k_F^3/(3\pi^2)\), which turns it into \(2k_Fd/(3\pi N)=2(x-s)/(3N)\). In the second term \(E_1/E_\infty=\pi^2/(k_FD)^2=1/x^2\). The sum is (\ref{arc}).

\subsection*{Problem 2: the onsets}

Show that subband \(M\) starts to fill at the scaled wall separation \(x_M\) given by
\begin{equation}
x_M^2(x_M-s)=P(M),\qquad P(M)=\frac{M(M-1)(4M+1)}{4},
\label{onset}
\end{equation}
and that \(N\) is the integer part of the root \(y\ge1\) of \(P(y)=x^2(x-s)\). Show further that for \(M\ge2\) the Fermi energy is continuous at the onset, while its slope changes by
\begin{equation}
\Delta\left(\frac{dE_F}{dd}\right)=-\frac1M\left[\left(\frac{dE_F}{dd}\right)_{-}+\frac{2E_M}{D}\right],
\label{jump}
\end{equation}
where the minus sign marks the slope on the thin side.

\textbf{Solution.} Fix \(D\) and raise the Fermi energy to \(E_M\). The subbands below \(M\) then hold, per area,
\begin{equation}
\frac{mE_1}{\pi\hbar^2}\sum_{j=1}^{M-1}(M^2-j^2)
=\frac{\pi}{2D^2}\,\frac{M(M-1)(4M+1)}{6}.
\label{capacity}
\end{equation}
The number of electrons grows strictly with the Fermi energy above \(E_1\). Hence \(E_F\ge E_M\) holds if and only if \(nd\) is at least the value in (\ref{capacity}). From (\ref{bulk}) and (\ref{scaled}),
\begin{equation}
nd=\frac{\pi}{3D^2}\,x^2(x-s),
\label{sheet}
\end{equation}
so the condition becomes \(x^2(x-s)\ge P(M)\), with equality at the onset. This is (\ref{onset}). For \(x>s\) the left side grows with \(x\), so each onset is passed once as the film gets thicker. For real \(y\ge1\) the function \(P(y)\) grows too, since none of its factors is negative and each of them grows. The largest integer \(M\) with \(P(M)\le x^2(x-s)\) is therefore the integer part of \(y\).

At each onset the number of occupied subbands rises by one, and the density of states at the Fermi level rises by \(m/(\pi\hbar^2)\) per area.

For the slope, let \(F_N(d)\) be the right side of (\ref{main}) at fixed \(N\). Equation (\ref{count}) gives
\begin{equation}
MF_M-(M-1)F_{M-1}=E_M .
\label{recur}
\end{equation}
At the onset \(F_{M-1}=E_M\), so \(F_M=E_M\) as well, and \(E_F\) is continuous. Differentiate (\ref{recur}) with respect to \(d\) at fixed \(b\), using \(dE_M/dd=-2E_M/D\). The result is \(M(F_M'-F_{M-1}')=-2E_M/D-F_{M-1}'\), which is (\ref{jump}).

\subsection*{Problem 3: arcs, cusps and troughs}

Let \(0\le s\le3/4\). Show that between two onsets \(E_F(d)\) is a convex arc with its minimum inside the interval, at
\begin{equation}
\bar x_N^{\,3}=\frac{N(N+1)(2N+1)}{2},
\label{trough}
\end{equation}
so that each onset with \(M\ge2\) is a local maximum in the form of a cusp. Show that the extreme values are
\begin{equation}
\left.\frac{E_F}{E_\infty}\right|_{\mathrm{cusp}}=\left(\frac{M}{x_M}\right)^2,\qquad
\left.\frac{E_F}{E_\infty}\right|_{\mathrm{trough}}=\frac{\bar x_N-2s/3}{N}.
\label{extremes}
\end{equation}

\textbf{Solution.} At fixed \(N\), expression (\ref{arc}) is a linear function of \(x\) plus a positive multiple of \(1/x^2\), so it is convex. Its derivative vanishes where \(2/(3N)=(N+1)(2N+1)/(3x^3)\), which is (\ref{trough}).

It remains to show that \(\bar x_N\) lies between \(x_N\) and \(x_{N+1}\). By (\ref{onset}) this means
\begin{equation}
P(N)<\bar x_N^{\,2}(\bar x_N-s)<P(N+1).
\label{inside}
\end{equation}
The right inequality holds because the middle term is at most \(\bar x_N^{\,3}=N(N+1)(4N+2)/4\), while \(P(N+1)=N(N+1)(4N+5)/4\). For the left inequality, the middle term is at least \(\bar x_N^{\,3}-3\bar x_N^{\,2}/4\), and
\begin{equation}
\bar x_N^{\,3}-P(N)=\frac{9N^2+3N}{4}.
\label{gap}
\end{equation}
It is therefore enough that \(\bar x_N^{\,2}<3N^2+N\). Expanding the cube shows
\begin{equation}
\left(N+\frac12\right)^3-\bar x_N^{\,3}=\frac N4+\frac18>0,
\label{half}
\end{equation}
so \(\bar x_N<N+1/2\). Then \(\bar x_N^{\,2}<N^2+N+1/4<3N^2+N\) for \(N\ge1\), as required.

Each arc thus ends with a positive slope and the next one begins with a negative slope, which makes the onset a cusp-shaped maximum. There \(E_F=E_M=M^2E_1\), and division by \(E_\infty\) gives the first value in (\ref{extremes}). At the trough, (\ref{trough}) turns the second term of (\ref{arc}) into \(\bar x_N/(3N)\). Adding \(2(\bar x_N-s)/(3N)\) gives the second value.

\subsection*{Problem 4: the smooth part and the \(1/d\) rise}

Let \(\kappa=(E_F/E_1)^{1/2}\) and \(\theta=\kappa-N\), so that \(0\le\theta<1\). With the Bernoulli polynomials \(B_2(\theta)=\theta^2-\theta+1/6\) and \(B_3(\theta)=\theta^3-3\theta^2/2+\theta/2\), show that
\begin{equation}
x^2(x-s)=\kappa^3-\frac34\kappa^2-\frac32\kappa B_2(\theta)+\frac12B_3(\theta).
\label{split}
\end{equation}
Deduce that for thick films at fixed \(s\)
\begin{equation}
\frac{E_F}{E_\infty}=1+\left(\frac12-\frac{2s}{3}\right)\frac1x+O\!\left(\frac1{x^2}\right).
\label{rise}
\end{equation}

\textbf{Solution.} Since \(E_F=\kappa^2E_1\), equations (\ref{count}) and (\ref{sheet}) give
\begin{equation}
x^2(x-s)=\frac32\left[N\kappa^2-\frac{N(N+1)(2N+1)}{6}\right].
\label{scaledcount}
\end{equation}
Insert \(N=\kappa-\theta\) and collect powers of \(\kappa\). In the bracket, the cubic term is \(2\kappa^3/3\). The terms \(\theta\kappa^2\) cancel and leave \(-\kappa^2/2\). The linear term is \(-\kappa B_2(\theta)\), and the constant is \(B_3(\theta)/3\). Multiplication by 3/2 gives (\ref{split}).

For large \(x\) the value of \(\kappa\) is large as well. Both polynomials are bounded on the unit interval, so the leading terms of (\ref{split}) give \(\kappa/x\to1\). The next order reads \(\kappa^3-x^3=(3/4-s)x^2+o(x^2)\), so \(\kappa-x\) tends to \(1/4-s/3\) and is bounded. With \(\kappa^2=x^2+O(x)\) the remainder sharpens to
\begin{equation}
\kappa-x=\frac14-\frac s3+O\!\left(\frac1x\right).
\label{shift}
\end{equation}
Because \(E_1/E_\infty=1/x^2\), the ratio \(E_F/E_\infty\) equals \((\kappa/x)^2\), and (\ref{rise}) follows.

For walls at the jellium edges \(s=0\), and (\ref{rise}) becomes
\begin{equation}
\frac{E_F}{E_\infty}=1+\frac{\lambda_F}{4d}+O\!\left(\frac1{d^2}\right).
\label{edge}
\end{equation}
The trough value in (\ref{extremes}) is then \(\bar x_N/N\), which exceeds 1 by (\ref{trough}). As no point of an arc lies below its trough, \(E_F>E_\infty\) at every thickness. The onsets lie at \(x_M=P(M)^{1/3}=M-1/4+O(1/M)\), so their spacing in \(d\) tends to \(\lambda_F/2\).

\subsection*{Problem 5: neutrality of a surface}

A free-electron gas with bulk density \(n\) fills the half-space \(z>0\) behind a hard wall at \(z=0\). The jellium of density \(n\) fills \(z>b\). Show that the surface is neutral if \(b\) has the value (\ref{wall}).

\textbf{Solution.} Quantise the motion along \(z\) in a large length \(L\). The states \((2/L)^{1/2}\sin kz\) have spacing \(\pi/L\) in \(k>0\) and density \((1-\cos2kz)/L\). At given \(k\), the occupied in-plane wave vectors fill a disc of area \(\pi(k_F^2-k^2)\). With both spins,
\begin{equation}
n(z)=\frac1{2\pi^2}\int_0^{k_F}(k_F^2-k^2)(1-\cos2kz)\,dk .
\label{profile}
\end{equation}
The first part of the integrand gives \(k_F^3/(3\pi^2)=n\), and the cosine part is the deficit near the wall. Integrate the deficit up to a depth \(Z\):
\begin{equation}
\int_0^Z[n-n(z)]\,dz=\frac1{4\pi^2}\int_0^{k_F}(k_F^2-k^2)\frac{\sin2kZ}{k}\,dk .
\label{deficit}
\end{equation}
As \(Z\to\infty\), the part with \(k_F^2\) tends to \(k_F^2\pi/2\) by the Dirichlet integral. The part with \(k^2\) leaves the integral of \(k\sin2kZ\), which tends to zero by the Riemann--Lebesgue lemma. The total deficit per area is thus \(k_F^2/(8\pi)\).

The background lacks \(nb\) charges per area between the wall and the jellium edge. Neutrality requires the two deficits to agree:
\begin{equation}
nb=\frac{k_F^2}{8\pi},\qquad b=\frac{k_F^2}{8\pi}\,\frac{3\pi^2}{k_F^3}=\frac{3\pi}{8k_F}.
\label{balance}
\end{equation}

\subsection*{Problem 6: the film with neutral surfaces}

Place both walls of the film according to (\ref{wall}), so that \(s=3/4\). Show that
\begin{equation}
\frac{E_F}{E_\infty}=1+\frac{\pi^2B_2(\theta)}{(k_FD)^2}+O\!\left(\frac1{D^3}\right),
\label{osc}
\end{equation}
that each cusp lies above \(E_\infty\) and each trough below it, and that the onsets with \(M\ge2\) satisfy
\begin{equation}
M-\frac1{4M}<x_M<M .
\label{bounds}
\end{equation}

\textbf{Solution.} For \(s=3/4\) the coefficient of \(1/x\) in (\ref{rise}) is zero. No other value of \(s\) makes it zero, so the removal of the \(1/d\) rise and the neutrality of the surfaces select the same wall position. Let \(G(x)=x^2(x-3/4)\). Equation (\ref{split}) now reads
\begin{equation}
G(\kappa)-G(x)=\frac32\kappa B_2(\theta)-\frac12B_3(\theta).
\label{difference}
\end{equation}
By (\ref{shift}), \(\kappa-x=O(1/x)\), so the left side equals \(3x^2(\kappa-x)\) times \(1+O(1/x)\). Hence \(\kappa-x=B_2(\theta)/(2x)+O(1/x^2)\), and squaring \(\kappa/x\) gives (\ref{osc}).

On the unit interval \(B_2\) falls from 1/6 at \(\theta=0\) to \(-1/12\) at \(\theta=1/2\) and returns to 1/6. To leading order the cusps therefore rise by \(\pi^2/[6(k_FD)^2]\) above the bulk value in relative terms, and the troughs lie half as far below it. The integral of \(B_2\) over the unit interval is zero, so the leading oscillation has no mean.

The signs hold at every thickness. From (\ref{onset}), \(G(M)-G(x_M)=M/4>0\), so \(x_M<M\), and the cusp value \((M/x_M)^2\) exceeds 1. The trough value is \((\bar x_N-1/2)/N\), which is below 1 because \(\bar x_N<N+1/2\) by (\ref{half}).

For the lower bound in (\ref{bounds}), let \(h=1/(4M)\), which is at most 1/8 for \(M\ge2\). The mean value theorem gives \(G(M)-G(M-h)=hG'(\xi)\) with \(\xi>M-1/8\). Here
\begin{equation}
G'(\xi)=3\xi\left(\xi-\frac12\right)>3\cdot\frac{3M}{4}\cdot\frac M2>M^2 .
\label{slope}
\end{equation}
So \(G(M-h)<G(M)-M/4=G(x_M)\), and \(x_M>M-h\). Successive onsets are thus separated in \(x\) by more than \(1-1/[4(M+1)]\) and less than \(1+1/(4M)\). In thickness the spacing tends to \(\lambda_F/2\).

\subsection*{Problem 7: an aluminium film of 1 to 5 nm}

Apply the results to a free-electron model of an aluminium film with \(d\) between 1 and 5 nm. The electron density is assumed to be 1.8 × 10²³ \(\mathrm{cm^{-3}}\), and \(m\) is assumed to be the free-electron mass. Find the Fermi energy for both wall positions, the number of kinks and their places.

\textbf{Solution.} The numbers below belong to this model and rest on its assumed parameters. Equations (\ref{bulk}) and (\ref{wall}) give \(k_F=\) 17.5 \(\mathrm{nm^{-1}}\), \(\lambda_F/2=\) 0.180 nm, \(E_\infty=\) 11.625 eV and \(b=\) 0.0674 nm. For each thickness, \(N\) follows from the root \(y\) of Problem 2, and \(E_F\) follows from (\ref{main}).

\begin{center}
\begin{tabular}{c|cc|cc}
 & \multicolumn{2}{c|}{walls at jellium edges} & \multicolumn{2}{c}{neutral surfaces}\\
\(d\) (nm) & \(N\) & \(E_F\) (eV) & \(N\) & \(E_F\) (eV)\\ \hline
1 & 5 & 12.754 & 6 & 11.610\\
2 & 11 & 12.159 & 11 & 11.630\\
3 & 16 & 11.986 & 17 & 11.622\\
5 & 28 & 11.838 & 28 & 11.624
\end{tabular}
\end{center}

At 1 nm the walls at the jellium edges raise \(E_F\) by 1.13 eV above the bulk value. The leading term of (\ref{edge}) contributes 1.05 eV of this. With neutral surfaces the deviation at the same thickness is −15.2 meV, less than a fiftieth of the former in magnitude.

With neutral surfaces, the number of occupied subbands grows from 6 to 28 across the range, so \(E_F(d)\) has 22 kinks. The first lies at \(d=\) 1.12 nm and the last at 4.90 nm. Their mean spacing is 0.1799 nm, which agrees with \(\lambda_F/2\) to within one percent. At each kink the density of states at the Fermi level rises by 4.18 \(\mathrm{eV^{-1}\,nm^{-2}}\).

By (\ref{extremes}), the first cusp stands 42.8 meV above \(E_\infty\), and the trough that follows it lies 18.5 meV below. At the last cusp the excess has fallen to 2.52 meV. The Fermi level of the model film with neutral surfaces thus oscillates about its bulk value, with one cusp for each subband that starts to fill.